# Energy spectrum of sputtered atoms beyond a planar surface barrier: test program

```python
# Result under test: an isotropic internal flux C/E_int^2 crossing a planar
# barrier U gives the emitted spectrum pi*C*E/(E+U)^3, with maximum at E=U/2.
# E_int: kinetic energy inside; E: kinetic energy outside; mu: inside cosine
# to the outward normal; C: flux strength per solid angle.
# Energies are in eV, lengths in m and times in s unless a label says otherwise.
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

U = 4.0
E0 = 1000.0
mean_free_path = 0.25e-9
cascade_rate = 1.0e26
C = cascade_rate * E0 * mean_free_path / (2 * np.pi)
rng = np.random.default_rng(12345)

# Random hard-sphere cascade: each collision shares energy uniformly.
n_cascades = 20000
edges = np.array([0.02, 0.04, 0.1, 0.5, 1.0])
counts = np.zeros(len(edges) - 1)
active = np.ones(n_cascades)
while active.size:
    share = rng.random(active.size)
    active = np.concatenate((active * share, active * (1 - share)))
    active = active[active > edges[0]]
    counts += np.histogram(active, bins=edges)[0]
cascade_counts = counts / n_cascades
cascade_theory = 2 * (1 / edges[:-1] - 1 / edges[1:])
# Three percent covers the sampling error of the least populated bin.
assert np.allclose(cascade_counts, cascade_theory, rtol=0.03)


# Newtonian motion through a smooth planar step, with unit mass and width.
def motion(t, state):
    x, z, vx, vz = state
    force_z = -0.5 * U / np.cosh(z) ** 2
    return [vx, vz, 0.0, force_z]


E_test = 10.0
for normal_energy in (3.5, 3.9, 4.1, 5.0):
    start = [0.0, -12.0, np.sqrt(2 * (E_test - normal_energy)),
             np.sqrt(2 * normal_energy)]
    path = solve_ivp(motion, (0, 45), start, rtol=1e-9, atol=1e-10)
    x, z, vx, vz = path.y[:, -1]
    if normal_energy > U:
        assert z > 8 and vz > 0
        energy_out = 0.5 * (vx**2 + vz**2)
        cosine_out = vz / np.hypot(vx, vz)
        predicted = np.sqrt((normal_energy - U) / (E_test - U))
        assert abs(energy_out - (E_test - U)) < 1e-5
        assert abs(cosine_out - predicted) < 1e-5
    else:
        assert z < -8 and vz < 0


# Angular Jacobian from finite differences of the refracted direction.
def outside_angle(E_int, angle):
    normal = E_int * np.cos(angle) ** 2 - U
    parallel = E_int * np.sin(angle) ** 2
    return np.arctan2(np.sqrt(parallel), np.sqrt(normal))


for E_int, angle in ((7.0, 0.3), (12.0, 0.7), (50.0, 1.1)):
    step = 1e-5
    slope = (outside_angle(E_int, angle + step)
             - outside_angle(E_int, angle - step)) / (2 * step)
    outer = outside_angle(E_int, angle)
    ratio = (np.cos(angle) * np.sin(angle)
             / (np.cos(outer) * np.sin(outer) * slope))
    assert abs(ratio - (E_int - U) / E_int) < 1e-7

# Random isotropic internal flux; mu is the crossing weight.
n_atoms = 2000000
E_int = U / (1 - rng.random(n_atoms))
mu = rng.random(n_atoms)
escaped = E_int * mu**2 > U
escape_fraction = mu[escaped].sum() / mu.sum()
assert abs(escape_fraction - 0.5) < 0.004
E_out = E_int[escaped] - U
cos_out = np.sqrt((E_int[escaped] * mu[escaped]**2 - U) / E_out)
weight = mu[escaped]
for E_limit in (1.0, 4.0, 12.0, 100.0):
    for c_limit in (0.0, 0.4, 0.8):
        chosen = (E_out < E_limit) & (cos_out > c_limit)
        sampled = weight[chosen].sum() / weight.sum()
        formula = (E_limit / (E_limit + U))**2 * (1 - c_limit**2)
        assert abs(sampled - formula) < 0.004
# Removing angular loss, but not the energy loss, removes the maximum.
no_angle_loss = np.histogram(E_int - U, bins=np.arange(0, 11), weights=mu)[0]
with_angle_loss = np.histogram(E_out, bins=np.arange(0, 11), weights=weight)[0]
assert np.all(np.diff(no_angle_loss) < 0)
assert with_angle_loss[1] > with_angle_loss[0]


# Definition of emitted current by quadrature over internal escape directions.
def emitted(E, exponent=2.0):
    inside = E + U
    mu_min = np.sqrt(U / inside)
    return 2 * np.pi * quad(lambda m: m * inside**(-exponent), mu_min, 1)[0]


# External density: divide each crossing by its outside normal speed.
# The variable t removes the endpoint singularity; mass factors are constant.
def external_density(E):
    inside = E + U
    mu_min = np.sqrt(U / inside)

    def integrand(t):
        m = mu_min + t**2
        return 2 * m * inside**-2 / np.sqrt(inside * (2 * mu_min + t**2))

    return quad(integrand, 0, np.sqrt(1 - mu_min))[0]


def peak(function):
    answer = minimize_scalar(lambda E: -function(E), bounds=(0.01 * U, 5 * U),
                             method="bounded", options={"xatol": 1e-7})
    assert answer.success
    return answer.x


table_energies = (0.5, 1.0, 2.0, 4.0, 8.0, 20.0, 100.0)
for E in table_energies:
    assert np.isclose(emitted(E), np.pi * E / (E + U)**3, rtol=1e-9)
E_peak = peak(emitted)
assert abs(E_peak / U - 0.5) < 1e-4
power_peaks = {n: peak(lambda E: emitted(E, n)) for n in (1.5, 2.5)}
for exponent, location in power_peaks.items():
    assert abs(location / U - 1 / exponent) < 1e-4
density_peak = peak(external_density)
speed_peak_energy = peak(lambda E: emitted(E) * np.sqrt(E))
assert abs(density_peak / U - 0.2) < 1e-4
assert abs(speed_peak_energy / U - 1) < 1e-4

half_height = emitted(E_peak) / 2
E_low = brentq(lambda E: emitted(E) - half_height, 1e-6, E_peak)
E_high = brentq(lambda E: emitted(E) - half_height, E_peak, 10 * U)
assert abs(E_low / U - (3 * np.sqrt(3) - 5) / 2) < 1e-6
assert abs(E_high / U - 2) < 1e-6

total = quad(emitted, 0, np.inf)[0]
assert np.isclose(total, np.pi / (2 * U), rtol=1e-6)
E_median = brentq(lambda E: quad(emitted, 0, E)[0] - total / 2, U, 5 * U)
assert abs(E_median / U - (1 + np.sqrt(2))) < 1e-5


# Finite upper energy: integrate in log(E_int) from the definition.
def cutoff_moments(E_max):
    limits = (np.log(U), np.log(E_max))
    number = quad(lambda s: emitted(np.exp(s) - U) * np.exp(s), *limits)[0]
    energy = quad(lambda s: emitted(np.exp(s) - U) * np.exp(s)
                  * (np.exp(s) - U), *limits)[0]
    return number, energy / number


for E_max in (20.0, E0, 10 * E0):
    number, mean = cutoff_moments(E_max)
    r = E_max / U
    factor = (1 - 1 / r)**2
    mean_formula = 2 * U * (np.log(r) - 1.5 + 2 / r - 0.5 / r**2) / factor
    assert np.isclose(number / total, factor, rtol=1e-6)
    assert np.isclose(mean, mean_formula, rtol=1e-6)
cutoff_total, cutoff_mean = cutoff_moments(E0)
larger_mean = cutoff_moments(10 * E0)[1]

print(f"Barrier U: {U:.3f} eV")
print(f"Primary energy and cutoff E0: {E0:.1f} eV")
print(f"Mean free path: {mean_free_path * 1e9:.3f} nm")
print(f"Cascade rate q: {cascade_rate:.4e} m^-3 s^-1")
print(f"Flux strength C: {C:.5e} eV m^-2 s^-1 sr^-1")
print("Cascade collisions per primary, excluding its first collision:")
for a, b, sampled, theory in zip(edges[:-1], edges[1:],
                                 cascade_counts, cascade_theory):
    print(f"  E/E0 {a:.2f} to {b:.2f}: sampled {sampled:.3f},"
          f" formula {theory:.3f} (dimensionless)")
print(f"Sampled escape fraction for E_int > U: {escape_fraction:.4f}")
print("Emitted spectrum Y(E):")
for E in table_energies:
    print(f"  E = {E:.1f} eV: {C * emitted(E):.5e} m^-2 s^-1 eV^-1")
print(f"Peak energy: {E_peak:.4f} eV")
print(f"Peak energy converted: {E_peak * elementary_charge:.4e} J")
print(f"Peak height: {C * emitted(E_peak):.5e} m^-2 s^-1 eV^-1")
print(f"Lower half-maximum energy: {E_low:.4f} eV")
print(f"Upper half-maximum energy: {E_high:.4f} eV")
print(f"Full width at half maximum: {E_high - E_low:.4f} eV")
print(f"Median emitted energy, no cutoff: {E_median:.4f} eV")
print(f"Outward crossing rate for E_int > U: {C * np.pi / U:.5e} m^-2 s^-1")
print(f"Total emitted flux, no cutoff: {C * total:.5e} m^-2 s^-1")
print(f"Total emitted flux, cutoff E0: {C * cutoff_total:.5e} m^-2 s^-1")
print(f"Cutoff yield factor: {cutoff_total / total:.6f} (dimensionless)")
print(f"Mean emitted energy, cutoff E0: {cutoff_mean:.4f} eV")
print(f"Mean emitted energy, cutoff 10 E0, same C: {larger_mean:.4f} eV")
print(f"Peak for internal flux exponent 1.5: {power_peaks[1.5]:.4f} eV")
print(f"Peak for internal flux exponent 2.5: {power_peaks[2.5]:.4f} eV")
print(f"Peak of external density per energy: {density_peak:.4f} eV")
print(f"Energy at peak of current per speed: {speed_peak_energy:.4f} eV")
print("finished without a failed check")
```

It prints:

```
Barrier U: 4.000 eV
Primary energy and cutoff E0: 1000.0 eV
Mean free path: 0.250 nm
Cascade rate q: 1.0000e+26 m^-3 s^-1
Flux strength C: 3.97887e+18 eV m^-2 s^-1 sr^-1
Cascade collisions per primary, excluding its first collision:
  E/E0 0.02 to 0.04: sampled 50.008, formula 50.000 (dimensionless)
  E/E0 0.04 to 0.10: sampled 30.035, formula 30.000 (dimensionless)
  E/E0 0.10 to 0.50: sampled 16.003, formula 16.000 (dimensionless)
  E/E0 0.50 to 1.00: sampled 2.009, formula 2.000 (dimensionless)
Sampled escape fraction for E_int > U: 0.5009
Emitted spectrum Y(E):
  E = 0.5 eV: 6.85871e+16 m^-2 s^-1 eV^-1
  E = 1.0 eV: 1.00000e+17 m^-2 s^-1 eV^-1
  E = 2.0 eV: 1.15741e+17 m^-2 s^-1 eV^-1
  E = 4.0 eV: 9.76562e+16 m^-2 s^-1 eV^-1
  E = 8.0 eV: 5.78704e+16 m^-2 s^-1 eV^-1
  E = 20.0 eV: 1.80845e+16 m^-2 s^-1 eV^-1
  E = 100.0 eV: 1.11125e+15 m^-2 s^-1 eV^-1
Peak energy: 2.0000 eV
Peak energy converted: 3.2044e-19 J
Peak height: 1.15741e+17 m^-2 s^-1 eV^-1
Lower half-maximum energy: 0.3923 eV
Upper half-maximum energy: 8.0000 eV
Full width at half maximum: 7.6077 eV
Median emitted energy, no cutoff: 9.6569 eV
Outward crossing rate for E_int > U: 3.12500e+18 m^-2 s^-1
Total emitted flux, no cutoff: 1.56250e+18 m^-2 s^-1
Total emitted flux, cutoff E0: 1.55003e+18 m^-2 s^-1
Cutoff yield factor: 0.992016 (dimensionless)
Mean emitted energy, cutoff E0: 32.4951 eV
Mean emitted energy, cutoff 10 E0, same C: 50.6393 eV
Peak for internal flux exponent 1.5: 2.6667 eV
Peak for internal flux exponent 2.5: 1.6000 eV
Peak of external density per energy: 0.8000 eV
Energy at peak of current per speed: 4.0000 eV
finished without a failed check
```
